# A failing check and its repair

Subject: Radiative Recombination of Free Carriers: Temperature Law and Three-Dimensional Prefactor.

```python
"""Radiative recombination of free, nondegenerate electrons and holes.

Result under test, in atomic units with T meaning k_B*T:
    B_d = A * lam**d * (1 + d*T/(2*Eg)),   lam = sqrt(2*pi/(M*T)),
    A = n_r*Eg*E_P/(3*c**3),               M = m_e + m_h.
B_d: coefficient in R = B_d*n*p for carriers in d dimensions; Eg: gap;
E_P = 2*P**2: Kane energy; n_r: refractive index; c: speed of light.
Bands are parabolic, transitions vertical, momentum matrix element constant.
The material parameters are rough typical values in the regime of CdTe.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, roots_laguerre

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
TIME_S = const.physical_constants["atomic unit of time"][0]
ANG = BOHR_M * 1e10
CM = BOHR_M * 1e2
KELVIN = const.k / const.e / HARTREE
c = 1 / const.fine_structure

gap_eV, kane_eV, index, eps_static = 1.5, 20.0, 3.0, 10.0
m_e, m_h, m_light = 0.1, 0.6, 0.1
temp_K, holes_cm3 = 300.0, 1e16
gap_slope_eV_K = -3e-4
Eg, E_P, T = gap_eV / HARTREE, kane_eV / HARTREE, temp_K * KELVIN
M, m_r = m_e + m_h, m_e * m_h / (m_e + m_h)
P = np.sqrt(E_P / 2)


def wavelength(temp, mass=M):
    return np.sqrt(2 * pi / (mass * temp))


A = index * Eg * E_P / (3 * c**3)


# Photon emission: explicit sum over directions and polarizations
def photon_rate(vector, omega):
    mu, weight = np.polynomial.legendre.leggauss(12)
    phi = np.arange(16) * 2 * pi / 16
    mu_g, phi_g = np.meshgrid(mu, phi, indexing="ij")
    sin_g = np.sqrt(1 - mu_g**2)
    pol_1 = np.array([mu_g * np.cos(phi_g), mu_g * np.sin(phi_g), -sin_g])
    pol_2 = np.array([-np.sin(phi_g), np.cos(phi_g), 0 * phi_g])
    strength = sum(abs(np.tensordot(vector, e, axes=1))**2
                   for e in (pol_1, pol_2))
    angular = np.sum(weight[:, None] * strength) * 2 * pi / 16
    coupling = 2 * pi / (index**2 * omega)
    modes = index**3 * omega**2 / (c**3 * (2 * pi)**3)
    return 2 * pi * coupling * modes * angular


# Heavy-hole states couple each conduction spin to one valence spin only
circular = P * np.array([1, 1j, 0]) / np.sqrt(2)
dark = np.zeros(3, complex)
pair_vectors = [[circular, dark], [dark, circular.conj()]]
pair_rates = np.array([[photon_rate(v, Eg) for v in row]
                       for row in pair_vectors])
assert abs(pair_rates.mean() / A - 1) < 1e-10
general = np.array([0.3 + 0.2j, -0.5j, 0.7])
general_rate = 4 * index * Eg * np.sum(abs(general)**2) / (3 * c**3)
assert abs(photon_rate(general, Eg) / general_rate - 1) < 1e-10


# Coefficient from its definition R/(n*p), summed over discrete k points
def k_sum(dim, temp, power, shift=0.0):
    step = np.sqrt(m_r * temp) / 1.2
    count = int(np.ceil(8 * np.sqrt(m_h * temp) / step))
    axis = np.arange(-count, count + 1) * step
    grid = np.meshgrid(*[axis] * dim, indexing="ij")
    hole_k2 = sum(g**2 for g in grid)
    electron_k2 = hole_k2 + 2 * shift * grid[0] + shift**2
    e_el, e_ho = electron_k2 / (2 * m_e), hole_k2 / (2 * m_h)
    f_el, f_ho = np.exp(-e_el / temp), np.exp(-e_ho / temp)
    cell = (step / (2 * pi))**dim
    n, p = 2 * cell * f_el.sum(), 2 * cell * f_ho.sum()
    photon_factor = ((Eg + e_el + e_ho) / Eg)**power
    rate = cell * pair_rates.sum() * np.sum(photon_factor * f_el * f_ho)
    return rate / (n * p)


def dipole_factor(dim, temp):
    h, t = dim / 2, temp / Eg
    return (1 + 3 * h * t + 3 * h * (h + 1) * t**2
            + h * (h + 1) * (h + 2) * t**3)


worst = 0.0
for dim in (1, 2, 3):
    for kelvin in (100, 300, 500):
        t = kelvin * KELVIN
        lead = A * wavelength(t)**dim
        for power, factor in ((0, 1.0), (1, 1 + dim * t / (2 * Eg)),
                              (3, dipole_factor(dim, t))):
            error = abs(k_sum(dim, t, power) / (lead * factor) - 1)
            worst = max(worst, error)
assert worst < 1e-8

# Photon momentum lowers the rate by a Gaussian in the total pair momentum
test_q = 0.01
shifted = k_sum(3, T, 0, test_q) / k_sum(3, T, 0)
assert abs(shifted / np.exp(-test_q**2 / (2 * M * T)) - 1) < 1e-8
photon_q = index * Eg / c
momentum_loss = -np.expm1(-photon_q**2 / (2 * M * T))


# Independent prefactor: classical-wave absorption and detailed balance
def absorption(omega):
    joint = (2 * m_r)**1.5 * np.sqrt(omega - Eg) / (4 * pi**2)
    return 4 * pi**2 / (index * c * omega) * 2 * P**2 / 3 * joint


def thermal_absorption(y):
    omega = Eg + T * y**2
    flux = index**2 * omega**2 / (pi**2 * c**2) / np.expm1(omega / T)
    return flux * absorption(omega) * np.exp(Eg / T) * 2 * T * y


states = [2 * (m * T / (2 * pi))**1.5 for m in (m_e, m_h)]
balance_B = quad(thermal_absorption, 0, 7, epsabs=0)[0] / np.prod(states)
B_lead = A * wavelength(T)**3
B_full = B_lead * (1 + 3 * T / (2 * Eg))
assert abs(balance_B / B_full - 1) < 1e-7

# Neglected band and occupation effects, photon energy held at the gap
nodes, weights = np.polynomial.legendre.leggauss(400)
k_max = 12 * np.sqrt(m_h * T)
k = (nodes + 1) * k_max / 2
w_k = weights * k_max / 2 * k**2 / (2 * pi**2)
E_el, E_ho, E_li = (k**2 / (2 * m) for m in (m_e, m_h, m_light))


def radial_B(f_el, hole_bands):
    p = 2 * sum(np.sum(w_k * f) for f in hole_bands)
    rate = 4 * A * sum(np.sum(w_k * f_el * f) for f in hole_bands)
    return rate / (2 * np.sum(w_k * f_el) * p)


boltz_el, boltz_ho, boltz_li = (np.exp(-E / T) for E in (E_el, E_ho, E_li))
light_ratio = radial_B(boltz_el, [boltz_ho, boltz_li]) / B_lead
light_share = m_light**1.5 / (m_light**1.5 + m_h**1.5)
light_formula = (1 - light_share
                 + light_share * (M / (m_e + m_light))**1.5)
assert abs(light_ratio / light_formula - 1) < 1e-8
nonpar = (1 - m_e)**2 / Eg
E_nonpar = (np.sqrt(1 + 4 * nonpar * E_el) - 1) / (2 * nonpar)
nonpar_ratio = radial_B(np.exp(-E_nonpar / T), [boltz_ho]) / B_lead


def fermi(energy, density_cm3):
    target = density_cm3 * CM**3

    def occupation(z):
        return 1 / (np.exp(energy / T - z) + 1)
    z0 = brentq(lambda z: np.log(2 * np.sum(w_k * occupation(z)) / target),
                -40, 20)
    return occupation(z0)


degen_low = radial_B(fermi(E_el, 1e12), [fermi(E_ho, holes_cm3)]) / B_lead
degen_high = radial_B(fermi(E_el, 1e18), [fermi(E_ho, 1e18)]) / B_lead

# Coulomb attraction without screening: thermal contact density of a pair
rydberg = m_r / (2 * eps_static**2)
radius = eps_static / m_r


def sommerfeld(eta):
    return 2 * pi * eta / -np.expm1(-2 * pi * eta)


def coulomb(temp):
    ratio = rydberg / temp
    free = quad(lambda y: 4 / np.sqrt(pi) * y**2 * np.exp(-y**2)
                * sommerfeld(np.sqrt(ratio) / y), 0, 8)[0]
    n = np.arange(1, 3001)
    contact = np.sum(np.exp(ratio / n**2) / (pi * radius**3 * n**3))
    return free, wavelength(temp, m_r)**3 * contact


# Sommerfeld factor from direct integration of the radial wave
eta, start, end = np.sqrt(rydberg / T), 1e-5, 500.0
wave = solve_ivp(lambda x, u: [u[1], -(1 + 2 * eta / x) * u[0]],
                 (start, end), [start - eta * start**2, 1 - 2 * eta * start],
                 method="DOP853", rtol=1e-10, atol=1e-12)
u_end, du_end = wave.y[:, -1]
local_k = np.sqrt(1 + 2 * eta / end)
amplitude2 = local_k * u_end**2 + du_end**2 / local_k
assert abs(1 / amplitude2 / sommerfeld(eta) - 1) < 1e-4


# Contact density from a diagonalized Coulomb Hamiltonian (radius = 1)
def contact_kernel(beta, size=60, scale=4.0):
    x, w = roots_laguerre(size + 10)
    n = np.arange(size)[:, None]
    norm = np.sqrt((n + 1.0) * (n + 2.0))
    lag = eval_genlaguerre(n, 2.0, x)
    dlag = -np.where(n > 0,
                     eval_genlaguerre(np.maximum(n - 1, 0), 3.0, x), 0.0)
    u, du = x * lag / norm, (lag + x * (dlag - lag / 2)) / norm
    ham = scale**2 / 2 * (du * w) @ du.T - scale * (u * w / x) @ u.T
    energy, vectors = eigh(ham)
    slope = scale**1.5 * norm[:, 0] / 2
    density = np.sum(np.exp(-beta * energy) * (slope @ vectors)**2)
    return (2 * pi * beta)**1.5 * density / (4 * pi)


free_factor, bound_factor = coulomb(T)
total_factor = free_factor + bound_factor
kernel = contact_kernel(2 * rydberg / T)
assert abs(kernel / total_factor - 1) < 1e-4


def log_slope(function):
    return np.log(function(1.01 * T) / function(0.99 * T)) / np.log(1.01 / 0.99)


coulomb_slope = -1.5 + log_slope(lambda t: sum(coulomb(t)))
debye = np.sqrt(eps_static * T / (4 * pi * holes_cm3 * CM**3))
exciton_ratio = (holes_cm3 * CM**3 * wavelength(T, m_r)**3
                 * np.exp(rydberg / T))

B_cm = B_full * CM**3 / TIME_S
print(f"gap {gap_eV} eV; Kane energy {kane_eV} eV; index {index}")
print(f"masses: electron {m_e}, heavy hole {m_h} (electron masses)")
print(f"total mass {M:.3f}, reduced mass {m_r:.4f} (electron masses)")
print(f"temperature {temp_K} K; thermal energy {T*HARTREE:.5f} eV")
print(f"hole density {holes_cm3:.1e} cm^-3")
print(f"mean pair rate A = {A/TIME_S:.4e} s^-1")
print(f"wavelength lam_M = {wavelength(T)*ANG:.3f} angstrom")
print(f"lam_M cubed = {(wavelength(T)*ANG)**3:.4e} angstrom^3")
print(f"B_3 leading = {B_lead*ANG**3/TIME_S:.4e} angstrom^3/s")
print(f"B_3 leading = {B_lead*CM**3/TIME_S:.4e} cm^3/s")
print(f"photon-energy factor, d=3: {B_full/B_lead:.5f}")
print(f"constant-dipole factor, d=3: {dipole_factor(3, T):.5f}")
print(f"B_3 with photon-energy factor = {B_cm:.4e} cm^3/s")
print(f"B_3 by detailed balance = {balance_B*CM**3/TIME_S:.4e} cm^3/s")
print(f"radiative lifetime = {1e9/(B_cm*holes_cm3):.1f} ns")
for kelvin in (200, 400):
    value = A * wavelength(kelvin * KELVIN)**3 * CM**3 / TIME_S
    print(f"B_3 leading at {kelvin} K = {value:.4e} cm^3/s")
for dim, unit in ((1, "cm/s"), (2, "cm^2/s")):
    value = A * wavelength(T)**dim * CM**dim / TIME_S
    print(f"B_{dim} leading = {value:.4e} {unit}")
for dim in (1, 2, 3):
    slope = log_slope(lambda t: k_sum(dim, t, 1))
    print(f"local T exponent from k-sum, d={dim}: {slope:.4f}")
print(f"largest relative k-sum error: {worst:.1e}")
print("Effects left out (ratios to leading B_3):")
print(f"light-hole mass {m_light} electron masses")
print(f"light-hole share of holes: {light_share:.4f}")
print(f"with light holes: {light_ratio:.4f}")
print(f"nonparabolicity {nonpar/HARTREE:.3f} eV^-1")
print(f"with nonparabolic electrons, fixed matrix element: {nonpar_ratio:.4f}")
print(f"Fermi occupation, example density: {degen_low:.5f}")
print(f"Fermi occupation, n = p = 1e18 cm^-3: {degen_high:.4f}")
print(f"photon-momentum loss fraction: {momentum_loss:.2e}")
print(f"vertical rule fails near {photon_q**2/(2*M)/KELVIN:.3f} K")
print(f"rough gap slope {gap_slope_eV_K:.1e} eV/K")
print(f"change of A per +100 K: {100*gap_slope_eV_K/gap_eV*100:.2f} %")
print(f"heavy-hole absorption length at gap + kT: {ANG/absorption(Eg+T):.3e} angstrom")
print(f"static permittivity {eps_static}")
print(f"exciton binding {rydberg*HARTREE:.5f} eV")
print(f"exciton radius {radius*ANG:.2f} angstrom")
print(f"Debye length {debye*ANG:.1f} angstrom")
print(f"Sommerfeld factor at energy kT: {sommerfeld(eta):.4f}")
print(f"Coulomb factor, scattering pairs: {free_factor:.4f}")
print(f"Coulomb factor, bound pairs: {bound_factor:.4f}")
print(f"Coulomb factor, total: {total_factor:.4f}")
print(f"same total by diagonalization: {kernel:.4f}")
print(f"B_3 leading times total: {B_lead*total_factor*CM**3/TIME_S:.3e} cm^3/s")
print(f"local T exponent with Coulomb, d=3: {coulomb_slope:.4f}")
print(f"1s excitons per free electron: {exciton_ratio:.4f}")
print("verified")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 217, in <module>
    assert abs(kernel / total_factor - 1) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault lies in the numerical check of the Coulomb contact density, not in the Coulomb formula. The check read each state's slope at zero separation from a truncated Laguerre expansion, and for unbound states that slope does not converge: for free waves it alternates between zero and twice the true value. The Hamiltonian is now diagonalized with Legendre polynomials in a hard-walled sphere, where each thermally relevant state and its slope converge. The tested quantity and its tolerance of 1e-4 are unchanged, and two controls are added: without attraction the factor must be 1, and a larger sphere with a larger basis must give the same value.

Repair:

```diff
@@ -14,5 +14,4 @@
 from scipy.linalg import eigh
 from scipy.optimize import brentq
-from scipy.special import eval_genlaguerre, roots_laguerre
 
 pi = np.pi
@@ -196,16 +195,19 @@
 
 
-# Contact density from a diagonalized Coulomb Hamiltonian (radius = 1)
-def contact_kernel(beta, size=60, scale=4.0):
-    x, w = roots_laguerre(size + 10)
-    n = np.arange(size)[:, None]
-    norm = np.sqrt((n + 1.0) * (n + 2.0))
-    lag = eval_genlaguerre(n, 2.0, x)
-    dlag = -np.where(n > 0,
-                     eval_genlaguerre(np.maximum(n - 1, 0), 3.0, x), 0.0)
-    u, du = x * lag / norm, (lag + x * (dlag - lag / 2)) / norm
-    ham = scale**2 / 2 * (du * w) @ du.T - scale * (u * w / x) @ u.T
-    energy, vectors = eigh(ham)
-    slope = scale**1.5 * norm[:, 0] / 2
+# Contact density from the s-wave Hamiltonian -u''/2 - attraction*u/r in a
+# hard-walled sphere; lengths in exciton radii, energies in two rydbergs.
+# Basis: differences of Legendre polynomials, zero at the centre and wall.
+def contact_kernel(beta, attraction=1.0, wall=12.0, size=90):
+    x, w = np.polynomial.legendre.leggauss(size + 10)
+    r, w_r = wall * (1 + x) / 2, w * wall / 2
+    legendre = np.polynomial.legendre.legvander(x, size + 1)
+    u = legendre[:, :size] - legendre[:, 2:]
+    order = np.arange(size)
+    du = -(2 * order + 3) * legendre[:, 1:-1] * 2 / wall
+    overlap = u.T @ (w_r[:, None] * u)
+    ham = (du.T @ (w_r[:, None] * du) / 2
+           - attraction * u.T @ ((w_r / r)[:, None] * u))
+    energy, vectors = eigh(ham, overlap)
+    slope = (2 * order + 3) * (-1.0)**order * 2 / wall
     density = np.sum(np.exp(-beta * energy) * (slope @ vectors)**2)
     return (2 * pi * beta)**1.5 * density / (4 * pi)
@@ -214,5 +216,10 @@
 free_factor, bound_factor = coulomb(T)
 total_factor = free_factor + bound_factor
-kernel = contact_kernel(2 * rydberg / T)
+beta_T = 2 * rydberg / T
+kernel = contact_kernel(beta_T)
+no_attraction = contact_kernel(beta_T, attraction=0.0)
+larger_kernel = contact_kernel(beta_T, wall=16.0, size=120)
+assert abs(no_attraction - 1) < 1e-6
+assert abs(larger_kernel / kernel - 1) < 1e-6
 assert abs(kernel / total_factor - 1) < 1e-4
 
@@ -275,4 +282,6 @@
 print(f"Coulomb factor, total: {total_factor:.4f}")
 print(f"same total by diagonalization: {kernel:.4f}")
+print(f"its shift in a larger sphere: {abs(larger_kernel-kernel):.1e}")
+print(f"diagonalization without attraction: {no_attraction:.6f}")
 print(f"B_3 leading times total: {B_lead*total_factor*CM**3/TIME_S:.3e} cm^3/s")
 print(f"local T exponent with Coulomb, d=3: {coulomb_slope:.4f}")
```

After the repair:

```
gap 1.5 eV; Kane energy 20.0 eV; index 3.0
masses: electron 0.1, heavy hole 0.6 (electron masses)
total mass 0.700, reduced mass 0.0857 (electron masses)
temperature 300.0 K; thermal energy 0.02585 eV
hole density 1.0e+16 cm^-3
mean pair rate A = 6.5088e+08 s^-1
wavelength lam_M = 51.436 angstrom
lam_M cubed = 1.3609e+05 angstrom^3
B_3 leading = 8.8575e+13 angstrom^3/s
B_3 leading = 8.8575e-11 cm^3/s
photon-energy factor, d=3: 1.02585
constant-dipole factor, d=3: 1.08096
B_3 with photon-energy factor = 9.0865e-11 cm^3/s
B_3 by detailed balance = 9.0865e-11 cm^3/s
radiative lifetime = 1100.5 ns
B_3 leading at 200 K = 1.6272e-10 cm^3/s
B_3 leading at 400 K = 5.7531e-11 cm^3/s
B_1 leading = 3.3479e+02 cm/s
B_2 leading = 1.7220e-04 cm^2/s
local T exponent from k-sum, d=1: -0.4915
local T exponent from k-sum, d=2: -0.9831
local T exponent from k-sum, d=3: -1.4748
largest relative k-sum error: 2.7e-12
Effects left out (ratios to leading B_3):
light-hole mass 0.1 electron masses
light-hole share of holes: 0.0637
with light holes: 1.3534
nonparabolicity 0.540 eV^-1
with nonparabolic electrons, fixed matrix element: 0.9861
Fermi occupation, example density: 0.99960
Fermi occupation, n = p = 1e18 cm^-3: 0.9162
photon-momentum loss fraction: 1.09e-03
vertical rule fails near 0.328 K
rough gap slope -3.0e-04 eV/K
change of A per +100 K: -2.00 %
heavy-hole absorption length at gap + kT: 2.276e+04 angstrom
static permittivity 10.0
exciton binding 0.01166 eV
exciton radius 61.74 angstrom
Debye length 378.0 angstrom
Sommerfeld factor at energy kT: 4.2830
Coulomb factor, scattering pairs: 4.8662
Coulomb factor, bound pairs: 7.6887
Coulomb factor, total: 12.5549
same total by diagonalization: 12.5549
its shift in a larger sphere: 5.5e-11
diagonalization without attraction: 1.000000
B_3 leading times total: 1.112e-09 cm^3/s
local T exponent with Coulomb, d=3: -2.8480
1s excitons per free electron: 0.0499
verified
```
